**Tunnelling into insulator traps: logarithmic front and absorption current**

The program tests the late-time laws $X=[\ln(\nu t)+\gamma]/(2\kappa)$ and $J=qN[\ln(\nu t)+\gamma]/(4\kappa^2Lt)$ for traps filling from a cathode at fixed voltage. Here $X$ is the front depth, $J$ the external current density, $N$ the trap density, $L$ the thickness, $\nu$ the rate prefactor, $\kappa$ the wave-function decay constant, $q$ the elementary charge and $\gamma$ Euler's constant. It asserts the tunnelling exponent from the complex energy of a one-dimensional resonance, and the filling law from direct integration of the rate equation. A grid solution of Poisson's equation is differentiated in time, and the total current at both electrodes is asserted to agree with the formula. Further assertions cover the front's width and advance, the early current, the dead zone, the local slope, the passed charge and the squared logarithm for traps spread in energy. For the 20 nm example the output gives a front at 2.92 nm and a current of $2.24\times10^{-10}$ A/cm² at 1 s. Barrier tilt and thermal occupation of the traps near the cathode together lower the current by 8 to 10 % between 0.01 s and $10^4$ s. These corrections and the figures for other neglected effects are printed as estimates, not asserted. For relaying through neighbouring traps the program prints only the number of traps within reach, 0.052 at 1 s. This is not the relative change in current, which is larger, a rise of roughly 12 %.

## Numerical verification

```python
"""Absorption current from electrode tunnelling into insulator traps.

Result under test: traps of uniform density N, initially empty, fill from the
cathode at x = 0 with rate w(x) = nu*exp(-2*kappa*x). At fixed voltage V over
thickness L, for nu*t >> 1,
    front    X(t) = (ln(nu*t) + gamma) / (2*kappa)
    current  J(t) = q*N*(ln(nu*t) + gamma) / (4*kappa**2*L*t)
gamma: Euler's constant; kappa: decay constant of the wave function;
q: elementary charge. A trap level lying Delta above the Fermi level at V = 0
can fill only beyond x0 = Delta/(q*F), F = V/L, apart from thermal occupation.
The current law then also requires the front to be well past x0.
Internal units: nm, eV, V, s, C. Current densities are printed in A/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

q = const.e
gamma = np.euler_gamma
eps0 = const.epsilon_0 * 1e-9              # F/nm
kT = const.k * 300.0 / q                   # eV
PER_CM2 = 1e14                             # nm^2 in one cm^2

# Rough parameters in the regime of an amorphous alumina capacitor
L, V = 20.0, 2.0                           # nm, V
N = 1e18 * 1e-21                           # traps per nm^3
depth, Delta = 2.6, 0.15                   # eV
mass_ratio, nu = 0.4, 1e13                 # electron masses, 1/s
eps_static, eps_optical = 9.0, 3.0
breakdown_field = 8.0                      # MV/cm, rough
F = V / L                                  # V/nm
x0 = Delta / F
eps = eps_static * eps0
wave_factor = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar * 1e-9
kappa = wave_factor * np.sqrt(depth)       # 1/nm


def rate(x):
    return nu * np.exp(-2 * kappa * x)


def filling(x, t):
    return -np.expm1(-rate(x) * t)


def log_term(t):
    return np.log(nu * t) + gamma


def front(t):
    return log_term(t) / (2 * kappa)


def current(t):
    """Late-time external current density, C/(s nm^2)."""
    return q * N * log_term(t) / (4 * kappa**2 * L * t)


def current_integral(t, start=0.0):
    """External current from the sum over traps, each weighted by x/L."""
    x = np.linspace(start, L, 80001)
    w = rate(x)
    return q * N / L * trapezoid(x * w * np.exp(-w * t), x)


# --- Tunnelling exponent: width of a bound level near a metal surface.
# Delta well of strength g at distance a, hbar = m = 1, outgoing metal wave.
def level_width(a, g=1.0, metal_depth=1.5):
    k_bound = complex(g)
    for _ in range(100):
        k_metal = np.sqrt(2 * metal_depth - k_bound**2)
        reflection = (k_bound + 1j * k_metal) / (k_bound - 1j * k_metal)
        k_bound = g * (1 + reflection * np.exp(-2 * k_bound * a))
    return (k_bound**2).imag               # -2 Im E with E = -k_bound^2/2


width_slope = np.log(level_width(8.0) / level_width(6.0)) / 2.0
assert abs(width_slope + 2.0) < 1e-3

# --- Filling law against direct integration of the rate equation
for rate_time in (0.3, 1.0, 3.0):
    x_test = np.log(nu / rate_time) / (2 * kappa)
    sol = solve_ivp(lambda t, f: rate(x_test) * (1 - f), (0, 1), [0.0],
                    rtol=1e-9, atol=1e-11)
    assert abs(sol.y[0, -1] - filling(x_test, 1.0)) < 1e-7


# --- Front: mean position, advance per decade, constant width
def depth_at(level, t):
    return brentq(lambda x: filling(x, t) - level, 0, L, xtol=1e-13)


x_grid = np.linspace(0, L, 80001)
for t in (1e-2, 1.0, 1e4):
    assert abs(trapezoid(filling(x_grid, t), x_grid) - front(t)) < 2e-4
    width = depth_at(0.1, t) - depth_at(0.9, t)
    width_formula = np.log(np.log(10) / np.log(10 / 9)) / (2 * kappa)
    assert abs(width - width_formula) < 1e-8
advance = depth_at(0.5, 10.0) - depth_at(0.5, 1.0)
assert abs(advance - np.log(10) / (2 * kappa)) < 1e-8

# --- Exact current at early and late times, and effect of the dead zone
for scaled_time in (0.5, 2.0, 20.0, 1e6, 1e13):
    t = scaled_time / nu
    ein = log_term(t) + exp1(scaled_time)
    exact = q * N * ein / (4 * kappa**2 * L * t)
    assert abs(current_integral(t) / exact - 1) < 1e-5
for t in (1e-2, 1.0, 1e4):
    assert abs(current_integral(t, x0) / current(t) - 1) < 1e-5


# --- Fixed-voltage electrostatics: Poisson equation on a grid
def electrode_fields(t, points=4001):
    x = np.linspace(0, L, points)
    h = x[1] - x[0]
    n = N * filling(x, t) * (x >= x0)
    source = q * n / eps
    rhs = h**2 * source[1:-1]
    rhs[-1] -= V
    bands = np.ones((3, points - 2))
    bands[1] = -2.0
    phi = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [V]))
    cathode = (phi[1] - phi[0]) / h - h * source[0] / 2
    anode = (phi[-1] - phi[-2]) / h + h * source[-1] / 2
    return cathode, anode, q * trapezoid(n, x)


step = 0.2                                 # half-step in ln t
for t in (1.0, 100.0):
    late = electrode_fields(t * np.exp(step))
    early = electrode_fields(t * np.exp(-step))
    slope = [(b - a) / (2 * step * t) for a, b in zip(early, late)]
    tunnel_current = slope[2]
    assert abs(eps * slope[1] / current(t) - 1) < 1e-3
    total_at_cathode = tunnel_current + eps * slope[0]
    assert abs(total_at_cathode / current(t) - 1) < 1e-3
    assert abs(tunnel_current * 2 * kappa * t / (q * N) - 1) < 1e-3
    assert abs(current(t) / tunnel_current / (front(t) / L) - 1) < 1e-3

# --- Local power law and passed charge
h = 1e-2
local_slope = np.log(current_integral(np.exp(h))
                     / current_integral(np.exp(-h))) / (2 * h)
assert abs(local_slope - (-1 + 1 / log_term(1.0))) < 1e-5
charge_sum = q * N / L * trapezoid(x_grid * filling(x_grid, 1.0), x_grid)
charge_formula = q * N / L * (front(1.0)**2 / 2 + np.pi**2 / (48 * kappa**2))
assert abs(charge_sum / charge_formula - 1) < 1e-5
charge_passed = q * N * (front(1e3)**2 - front(1.0)**2) / (2 * L)
charge_time = quad(lambda s: np.exp(s) * current_integral(np.exp(s), x0),
                   0, np.log(1e3), epsrel=1e-7)[0]
assert abs(charge_time / charge_passed - 1) < 1e-5

# --- Traps also uniform in energy: available number grows as x
w_grid = rate(x_grid)
square_sum = (2 * kappa)**3 * trapezoid(
    x_grid**2 * w_grid * np.exp(-w_grid), x_grid)
assert abs(square_sum / (log_term(1.0)**2 + np.pi**2 / 6) - 1) < 1e-5


# --- Neglected effects
def tilted_action(x):
    """Exponent for elastic tunnelling at the trap's energy in field F."""
    return 4 * wave_factor / (3 * F) * ((depth + F * x)**1.5 - depth**1.5)


action_quad = quad(lambda s: 2 * wave_factor * np.sqrt(depth + F * s), 0, 3)[0]
assert abs(tilted_action(3.0) / action_quad - 1) < 1e-9


def corrected_current(t, tilt, thermal):
    x = np.linspace(0 if thermal else x0, L, 80001)
    w = nu * np.exp(-tilted_action(x)) if tilt else rate(x)
    change = 1.0
    if thermal:
        fermi = 1 / (1 + np.exp((Delta - F * x) / kT))
        final = fermi / (fermi + (1 - fermi) / 2)
        change = final - initial_occupation
        w = w * (fermi + (1 - fermi) / 2)
    return q * N / L * trapezoid(x * change * w * np.exp(-w * t), x)


initial_occupation = 1 / (1 + 0.5 * np.exp(Delta / kT))
cathode_field, anode_field, trapped = electrode_fields(1.0)
relay_number = N * 2 * np.pi / 3 * front(1.0)**3
frenkel = np.sqrt(q * F / (np.pi * eps_optical * eps0))
escape_log10 = np.log10(nu) - (depth - frenkel) / kT / np.log(10)
trap_exponent = 4 * wave_factor * depth**1.5 / (3 * F)
metal_exponent = 4 * wave_factor * (depth + Delta)**1.5 / (3 * F)
midplane_log10 = kappa * L / np.log(10) - np.log10(nu)

print(f"thickness = {L:.0f} nm, voltage = {V:.1f} V")
print(f"mean field = {F*10:.2f} MV/cm, temperature = 300 K")
print(f"trap density = {N*1e21:.1e} cm^-3, nu = {nu:.1e} 1/s")
print(f"trap depth = {depth:.2f} eV, Delta = {Delta:.2f} eV")
print(f"electrode barrier = {depth+Delta:.2f} eV")
print(f"mass = {mass_ratio:.2f} m_e, static permittivity = {eps_static:.1f}")
print(f"optical permittivity = {eps_optical:.1f}")
print(f"kappa = {kappa:.3f} 1/nm, 1/(2 kappa) = {1/(2*kappa):.4f} nm")
print(f"dead zone x0 = {x0:.2f} nm")
print(f"time for front to pass x0 = {np.exp(2*kappa*x0)/nu:.2e} s")
print(f"front advance per decade = {advance:.4f} nm")
print(f"front 10-90 % width = {width:.4f} nm")
print(f"ln(nu t) at 1 s = {np.log(nu):.3f}, gamma = {gamma:.4f}")
print(f"prefactor qN/(4 kappa^2 L) = "
      f"{q*N/(4*kappa**2*L)*PER_CM2:.3e} C/cm2")
print("t (s) | X (nm) | J (A/cm2) | slope dlnJ/dlnt | X/L")
for t in (1e-2, 1.0, 1e2, 1e4):
    print(f"{t:.0e} | {front(t):.3f} | {current(t)*PER_CM2:.3e} | "
          f"{-1+1/log_term(t):.4f} | {front(t)/L:.4f}")
print(f"cathode tunnelling current at 1 s = "
      f"{q*N/(2*kappa)*PER_CM2:.3e} A/cm2")
print(f"charge passed 1 s to 1000 s = {charge_passed*PER_CM2*1e9:.3f} nC/cm2")
print(f"capacitor charge eps V/L = {eps*F*PER_CM2*1e9:.1f} nC/cm2")
print(f"log10(time in s for front to reach L/2, no tilt) = {midplane_log10:.1f}")
print(f"tunnelling width test: d ln(width)/da = {width_slope:.5f} (g = 1)")
print("Neglected effects: J(corrected)/J(model)")
print("t (s) | tilt | occupation | both")
for t in (1e-2, 1.0, 1e2, 1e4):
    ratios = [corrected_current(t, a, b) / current(t)
              for a, b in ((True, False), (False, True), (True, True))]
    print(f"{t:.0e} | " + " | ".join(f"{r:.4f}" for r in ratios))
print(f"initial trap occupation = {initial_occupation:.4f}")
print(f"trapped charge at 1 s = {trapped*PER_CM2*1e9:.2f} nC/cm2")
print(f"cathode field change at 1 s = {100*(cathode_field/F-1):.2f} %")
print(f"anode field change at 1 s = {100*(anode_field/F-1):.2f} %")
print(f"relay traps within reach at front, 1 s = {relay_number:.3f}")
print(f"J change at 1 s for tenfold nu = {100*np.log(10)/log_term(1):.2f} %")
print(f"J change at 1 s if gamma dropped = {-100*gamma/log_term(1):.2f} %")
print(f"Poole-Frenkel lowering = {frenkel:.3f} eV")
print(f"log10(thermal escape rate in 1/s) = {escape_log10:.1f}")
print(f"field escape exponent from trap = {trap_exponent:.0f}")
print(f"Fowler-Nordheim exponent at cathode = {metal_exponent:.0f}")
print(f"rough breakdown field = {breakdown_field:.0f} MV/cm, "
      f"field/breakdown = {F*10/breakdown_field:.3f}")
print("verified")
```

It prints:

```
thickness = 20 nm, voltage = 2.0 V
mean field = 1.00 MV/cm, temperature = 300 K
trap density = 1.0e+18 cm^-3, nu = 1.0e+13 1/s
trap depth = 2.60 eV, Delta = 0.15 eV
electrode barrier = 2.75 eV
mass = 0.40 m_e, static permittivity = 9.0
optical permittivity = 3.0
kappa = 5.225 1/nm, 1/(2 kappa) = 0.0957 nm
dead zone x0 = 1.50 nm
time for front to pass x0 = 6.41e-07 s
front advance per decade = 0.2204 nm
front 10-90 % width = 0.2952 nm
ln(nu t) at 1 s = 29.934, gamma = 0.5772
prefactor qN/(4 kappa^2 L) = 7.337e-12 C/cm2
t (s) | X (nm) | J (A/cm2) | slope dlnJ/dlnt | X/L
1e-02 | 2.479 | 1.901e-08 | -0.9614 | 0.1240
1e+00 | 2.920 | 2.239e-10 | -0.9672 | 0.1460
1e+02 | 3.361 | 2.576e-12 | -0.9715 | 0.1680
1e+04 | 3.801 | 2.914e-14 | -0.9748 | 0.1901
cathode tunnelling current at 1 s = 1.533e-09 A/cm2
charge passed 1 s to 1000 s = 1.721 nC/cm2
capacitor charge eps V/L = 796.9 nC/cm2
log10(time in s for front to reach L/2, no tilt) = 32.4
tunnelling width test: d ln(width)/da = -2.00003 (g = 1)
Neglected effects: J(corrected)/J(model)
t (s) | tilt | occupation | both
1e-02 | 0.9348 | 0.9857 | 0.9195
1e+00 | 0.9245 | 0.9925 | 0.9171
1e+02 | 0.9145 | 0.9937 | 0.9086
1e+04 | 0.9047 | 0.9939 | 0.8992
initial trap occupation = 0.0060
trapped charge at 1 s = 22.79 nC/cm2
cathode field change at 1 s = -2.54 %
anode field change at 1 s = 0.32 %
relay traps within reach at front, 1 s = 0.052
J change at 1 s for tenfold nu = 7.55 %
J change at 1 s if gamma dropped = -1.89 %
Poole-Frenkel lowering = 0.438 eV
log10(thermal escape rate in 1/s) = -23.3
field escape exponent from trap = 181
Fowler-Nordheim exponent at cathode = 197
rough breakdown field = 8 MV/cm, field/breakdown = 0.125
verified
```
